# Finite Contact Velocities and the S-Shaped Curve of Organic Solar Cells: a program that tests the result

```python
"""Drift-diffusion solar cell with finite contact recombination velocities.

Result under test: a slow hole contact (velocity S, equilibrium density p_eq)
with blocked minority carriers is a counter-diode in series with the cell,
    J = J_inj*(1 - exp(-Vc/VT)),  J_inj = q*S*p_eq,
which leaves the open-circuit voltage unchanged but makes J(V) S-shaped when
J_inj is well below the short-circuit current that the cell can deliver with a
fast contact. Poor transport can hold that current far below q*G*L, and the
S-shape can then be absent even when J_inj is well below q*G*L.
Anode at x=0, cathode at x=L; V is the anode bias; J>0 is forward current.
Scaled variables: x/L, potential/VT, density/N0, current/(q*D*N0/L).
phi: potential, n: electrons, p: holes, VT: thermal voltage.
"""
import numpy as np
from scipy.constants import e as Q, k as KB, epsilon_0
from scipy.integrate import solve_bvp, solve_ivp
from scipy.interpolate import CubicSpline, PchipInterpolator
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Chosen model parameters (centimetre-based units)
TEMP, GAP, EPS_R, STATES = 300.0, 1.3, 3.5, 1e20
LENGTH, MOB, K_REC, G_RATE = 1e-5, 1e-3, 1e-11, 5e21
BAR_A, BAR_C, FAST = 0.20, 0.10, 1e5

VT = KB * TEMP / Q
EPS = EPS_R * epsilon_0 / 100.0
DIFF = MOB * VT
N0 = 1e16
LAM = Q * N0 * LENGTH**2 / (EPS * VT)
GEN = G_RATE * LENGTH**2 / (DIFF * N0)
KAP = K_REC * N0 * LENGTH**2 / DIFF
J_UNIT = 1e3 * Q * DIFF * N0 / LENGTH          # mA/cm2
NI2 = (STATES / N0)**2 * np.exp(-GAP / VT)
PA = STATES / N0 * np.exp(-BAR_A / VT)
NC = STATES / N0 * np.exp(-BAR_C / VT)
VOC = VT * np.log1p(GEN / (KAP * NI2))         # derived formula


def scaled_velocity(s):
    return s * LENGTH / DIFF


S_CATH = scaled_velocity(FAST)


def bern(z):
    small = np.abs(z) < 1e-3
    safe = np.where(small, 1.0, z)
    return np.where(small, 1 - z / 2 + z**2 / 12, safe / np.expm1(safe))


def dbern(z):
    small = np.abs(z) < 1e-3
    safe = np.where(small, 1.0, z)
    return np.where(small, -0.5 + z / 6,
                    bern(safe) * (1 - bern(-safe)) / safe)


def edge_currents(phi, n, p, h):
    a = np.diff(phi)
    up, dn = bern(a), bern(-a)
    return (up * p[:-1] - dn * p[1:]) / h, (up * n[1:] - dn * n[:-1]) / h


def device(s_hole, s_leak=0.0, pa=PA, nodes=201, shape=0.0):
    """s_hole, s_leak: hole and electron velocities at the anode, cm/s."""
    x = 0.5 * (1 - np.cos(np.pi * np.linspace(0, 1, nodes)))
    h = np.diff(x)
    cell = np.zeros(nodes)
    cell[:-1] += h / 2
    cell[1:] += h / 2
    return dict(x=x, h=h, cell=cell, sp=scaled_velocity(s_hole),
                sn=scaled_velocity(s_leak), pa=pa,
                vbi=VT * np.log(pa * NC / NI2),
                gen=GEN * (1 + shape * np.cos(2 * np.pi * x)))


def flat_start(volt, d):
    """Poisson equation with flat quasi-Fermi levels: starting guess."""
    h, c, m = d['h'], d['cell'][1:-1], len(d['x'])
    top = (d['vbi'] - volt) / VT
    phi = d['x'] * top
    for _ in range(200):
        n, p = NC * np.exp(phi - top), d['pa'] * np.exp(-phi)
        res = np.zeros(m)
        res[1:-1] = np.diff(np.diff(phi) / h) + LAM * c * (p - n)[1:-1]
        ab = np.zeros((3, m))
        ab[1] = 1.0
        ab[1, 1:-1] = -1 / h[:-1] - 1 / h[1:] - LAM * c * (p + n)[1:-1]
        ab[0, 2:] = 1 / h[1:]
        ab[2, :-2] = 1 / h[:-1]
        step = solve_banded((1, 1), ab, -res)
        phi = phi + np.clip(step, -1, 1)
        if np.max(np.abs(step)) < 1e-9:
            break
    return phi, NC * np.exp(phi - top), d['pa'] * np.exp(-phi)


def solve(volt, d, state):
    """Coupled Newton solution for potential, electrons and holes."""
    phi, n, p = (a.copy() for a in state)
    h, c, pa, sp, sn = d['h'], d['cell'], d['pa'], d['sp'], d['sn']
    m = len(phi)
    top = (d['vbi'] - volt) / VT
    i, e = np.arange(m), np.arange(m - 1)
    j = i[1:-1]
    for _ in range(40):
        a = np.diff(phi)
        up, dn = bern(a) / h, bern(-a) / h
        dup, ddn = dbern(a) / h, dbern(-a) / h
        jp, jn = edge_currents(phi, n, p, h)
        tp = dup * p[:-1] + ddn * p[1:]
        tn = dup * n[1:] + ddn * n[:-1]
        net = d['gen'] - KAP * (n * p - NI2)
        jp_all = np.concatenate(([-sp * (p[0] - pa)], jp, [0.0]))
        jn_all = np.concatenate(([sn * (n[0] - NI2 / pa)], jn,
                                 [-S_CATH * (n[-1] - NC)]))
        res = np.zeros((m, 3))
        res[1:-1, 0] = np.diff(a / h) + LAM * (c * (p - n))[1:-1]
        res[0, 0], res[-1, 0] = phi[0], phi[-1] - top
        res[:, 1] = np.diff(jn_all) + c * net
        res[:, 2] = np.diff(jp_all) - c * net
        ab = np.zeros((9, 3 * m))

        def put(row, col, val):
            ab[3 + row - col, col] += val

        put(0, 0, 1.0)
        put(3 * m - 3, 3 * m - 3, 1.0)
        put(3 * j, 3 * j - 3, 1 / h[:-1])
        put(3 * j, 3 * j, -1 / h[:-1] - 1 / h[1:])
        put(3 * j, 3 * j + 3, 1 / h[1:])
        put(3 * j, 3 * j + 1, -LAM * c[1:-1])
        put(3 * j, 3 * j + 2, LAM * c[1:-1])
        for sign, node in ((1, e), (-1, e + 1)):
            put(3 * node + 1, 3 * e, -sign * tn)
            put(3 * node + 1, 3 * e + 3, sign * tn)
            put(3 * node + 1, 3 * e + 1, -sign * dn)
            put(3 * node + 1, 3 * e + 4, sign * up)
            put(3 * node + 2, 3 * e, -sign * tp)
            put(3 * node + 2, 3 * e + 3, sign * tp)
            put(3 * node + 2, 3 * e + 2, sign * up)
            put(3 * node + 2, 3 * e + 5, -sign * dn)
        put(3 * i + 1, 3 * i + 1, -c * KAP * p)
        put(3 * i + 1, 3 * i + 2, -c * KAP * n)
        put(3 * i + 2, 3 * i + 1, c * KAP * p)
        put(3 * i + 2, 3 * i + 2, c * KAP * n)
        put(2, 2, sp)
        put(1, 1, -sn)
        put(3 * m - 2, 3 * m - 2, -S_CATH)
        if not (np.all(np.isfinite(ab)) and np.all(np.isfinite(res))):
            break
        step = solve_banded((5, 3), ab, -res.ravel()).reshape(m, 3)
        size = max(np.max(np.abs(step[:, 0])),
                   np.max(np.abs(step[:, 1]) / (n + 1e-3)),
                   np.max(np.abs(step[:, 2]) / (p + 1e-3)))
        damp = min(1.0, 3.0 / (np.max(np.abs(step[:, 0])) + 1e-30))
        phi = phi + damp * step[:, 0]
        n_new, p_new = n + damp * step[:, 1], p + damp * step[:, 2]
        n = np.where(n_new > 0, n_new, 0.1 * n)
        p = np.where(p_new > 0, p_new, 0.1 * p)
        if size < 1e-6:
            return phi, n, p
    raise RuntimeError("Newton iteration did not converge")


def reach(v_from, v_to, d, state, depth=0):
    """Move to a new voltage, halving the step when Newton fails."""
    try:
        return solve(v_to, d, state)
    except RuntimeError:
        if depth > 6:
            raise
        mid = 0.5 * (v_from + v_to)
        state = reach(v_from, mid, d, state, depth + 1)
        return reach(mid, v_to, d, state, depth + 1)


def current(state, d):
    jp, jn = edge_currents(*state, d['h'])
    return (jp + jn)[len(jp) // 2]


def sweep(d, volts):
    k = int(np.argmin(np.abs(volts - VOC)))
    state = flat_start(volts[k], d)
    ramp = np.logspace(-9, 0, 28) if d['sn'] > 0 else [1.0]
    for factor in ramp:
        state = solve(volts[k], {**d, 'sn': d['sn'] * factor}, state)
    states = [None] * len(volts)
    states[k] = state
    for m in range(k - 1, -1, -1):
        states[m] = reach(volts[m + 1], volts[m], d, states[m + 1])
    for m in range(k + 1, len(volts)):
        states[m] = reach(volts[m - 1], volts[m], d, states[m - 1])
    return np.array([current(s, d) for s in states]), states


def figures(volts, cur):
    """Open-circuit voltage, fill factor, steepest point up to Voc.

    The steepest point comes from a spline through the computed voltages.
    Where the slope has a very flat maximum, as for S = 1 cm/s, the current
    there is reliable to about one digit only.
    """
    curve = CubicSpline(volts, cur)
    voc = brentq(curve, 0.3, 1.04)
    v = np.linspace(0, voc, 2001)
    fill = np.max(-curve(v) * v) / (-cur[0] * voc)
    k = int(np.argmax(curve(v, 1)))
    return voc, fill, float(curve(v[k])), k == len(v) - 1


# Interval formula against direct integration of the carrier equations
for drop, left, right in ((2.3, 1.7, 0.4), (-3.1, 0.6, 2.2), (0.4, 1.0, 3.0)):
    width = 0.2
    pair = np.array([left, right])
    jp, jn = edge_currents(np.array([0, drop]), pair, pair, width)
    slope = drop / width
    end = solve_ivp(lambda x, y: [-slope * y[0] - jp[0],
                                  slope * y[1] + jn[0]],
                    (0, width), [left, left], rtol=1e-10, atol=1e-12).y[:, -1]
    assert np.allclose(end, right, rtol=1e-7)

# Current-voltage curves with blocked minority carriers
volts = np.linspace(0, 1.05, 106)
speeds = [FAST, 10.0, 1.0, 0.1, 0.01]
SLOW = speeds[-1]
runs = {s: sweep(device(s), volts) for s in speeds}
figs = {s: figures(volts, runs[s][0]) for s in speeds}
jinj = {s: scaled_velocity(s) * PA for s in speeds}
d_slow, d_fast = device(SLOW), device(FAST)
j_slow, st_slow = runs[SLOW]
j_fast, st_fast = runs[FAST]

# Current is the same at every position
jp, jn = edge_currents(*st_slow[70], d_slow['h'])
spread = np.ptp(jp + jn) / GEN
assert spread < 1e-5

# Open-circuit voltage against the derived formula, from the solver
k_oc = int(np.argmin(np.abs(volts - VOC)))
voc_num = {}
for s, d in ((FAST, d_fast), (SLOW, d_slow)):
    guess = runs[s][1][k_oc]
    voc_num[s] = brentq(lambda v: current(solve(v, d, guess), d),
                        VOC - 0.017, VOC + 0.013, xtol=1e-10)
    assert abs(voc_num[s] - VOC) < 1e-5

# Resistance added by the slow contact at open circuit
resist = {}
for s, d in ((FAST, d_fast), (SLOW, d_slow)):
    guess = runs[s][1][k_oc]
    hi = current(solve(VOC + 1e-3, d, guess), d)
    lo = current(solve(VOC - 1e-3, d, guess), d)
    resist[s] = 2e-3 / ((hi - lo) * J_UNIT * 1e-3)
r_added = resist[SLOW] - resist[FAST]
r_formula = VT / (jinj[SLOW] * J_UNIT * 1e-3)
assert abs(r_added / r_formula - 1) < 0.01

# Exact mapping to a fast device with the piled-up surface density
p_surf = st_slow[70][2][0]
v_map = volts[70] + VT * np.log(p_surf / PA)
j_map = sweep(device(FAST, pa=p_surf), np.linspace(v_map, VOC, 12))[0][0]
map_err = abs(j_map / j_slow[70] - 1)
assert map_err < 1e-3

# Saturation, and approximate sum of cell voltage and contact voltage
assert np.all(j_slow < jinj[SLOW] * (1 + 1e-5))
saturation = j_slow[-1] / jinj[SLOW]
assert saturation > 0.95
part = (j_slow > -0.8 * GEN) & (j_slow < 0)
v_contact = -VT * np.log(1 - j_slow[part] / jinj[SLOW])
v_sum = PchipInterpolator(j_fast, volts)(j_slow[part]) + v_contact
sum_err = np.max(np.abs(v_sum - volts[part]))
assert sum_err < 0.4 * np.max(np.abs(v_contact))

# S-shape: inflection inside the power quadrant only for slow contacts
assert figs[FAST][3] and figs[10.0][3]
for s in (0.1, SLOW):
    assert not figs[s][3]
    assert abs(figs[s][2] - (jinj[s] - GEN) / 2) < 0.25 * GEN
fills = [figs[s][1] for s in speeds]
assert np.all(np.diff(fills) < 0)

# Independent collocation solution of the same boundary-value problem
d_mid, v_bvp = device(0.1), volts[78]
guess = runs[0.1][1][78]
x = d_mid['x']
jp, jn = edge_currents(*guess, d_mid['h'])
xm = 0.5 * (x[1:] + x[:-1])
y0 = np.array([guess[0], np.gradient(guess[0], x), guess[2], guess[1],
               np.interp(x, xm, jp), np.interp(x, xm, jn)])


def rhs(x, y):
    f, df, p, n, jp, jn = y
    net = GEN - KAP * (n * p - NI2)
    return np.array([df, -LAM * (p - n), -p * df - jp, n * df + jn, net, -net])


def ends(a, b):
    return np.array([a[0], b[0] - (d_mid['vbi'] - v_bvp) / VT,
                     a[2] - PA + a[4] / d_mid['sp'], a[5],
                     b[3] - NC + b[5] / S_CATH, b[4]])


bvp = solve_bvp(rhs, ends, x, y0, tol=1e-5, max_nodes=20000)
assert bvp.status == 0
j_bvp = bvp.y[4, 0] + bvp.y[5, 0]
j_sg = runs[0.1][0][78]
assert abs(j_bvp / j_sg - 1) < 5e-3
assert abs(bvp.y[2, 0] / guess[2][0] - 1) < 5e-3

# Grid refinement on the steep part of the slow curve
grid_j = [sweep(device(SLOW, nodes=m), np.linspace(0.75, VOC, 13))[0][0]
          for m in (101, 201, 401)]
change = np.abs(np.diff(grid_j)) / abs(grid_j[-1])
assert change[1] < 0.5 * change[0] and change[1] < 2e-3

# Electrons allowed to leave at the anode
volts_leak = np.linspace(0, 1.2, 121)
j_leak, _ = sweep(device(SLOW, FAST), volts_leak)
j_leak_fast, _ = sweep(device(FAST, FAST), volts_leak)
voc_leak = brentq(CubicSpline(volts_leak, j_leak), 0.3, 1.15)
voc_leak_fast = brentq(CubicSpline(volts_leak, j_leak_fast), 0.3, 1.15)
assert voc_leak < voc_leak_fast < VOC
assert j_leak[-1] > 10 * jinj[SLOW]

# Sizes of neglected effects
p_sc = st_slow[0][2][0] * N0
filling = -VT * np.log(1 - p_sc / STATES) * 1e3
debye = np.sqrt(EPS * VT / (Q * p_sc)) * 1e7
image = Q / (16 * np.pi * EPS * 1e-7) * 1e3
disorder = 0.06**2 / (2 * VT) * 1e3
warm = np.exp(BAR_A * Q / KB * (1 / TEMP - 1 / 330.0))
j_uneven, _ = sweep(device(SLOW, shape=0.5), volts)
fig_uneven = figures(volts, j_uneven)

print(f"temperature {TEMP:.0f} K, thermal voltage {VT*1e3:.3f} mV")
print(f"thickness {LENGTH*1e7:.0f} nm, gap {GAP} eV, permittivity {EPS_R}")
print(f"states {STATES:.0e} cm^-3, mobility {MOB:.0e} cm2/Vs")
print(f"G {G_RATE:.0e} cm^-3 s^-1, k {K_REC:.0e} cm3/s")
print(f"k / Langevin coefficient {K_REC*EPS/(2*Q*MOB):.4f}")
print(f"barriers anode {BAR_A:.2f} eV, cathode {BAR_C:.2f} eV")
print(f"built-in voltage {d_fast['vbi']:.4f} V")
print(f"ni^2 {NI2*N0**2:.3e} cm^-6")
print(f"anode p_eq {PA*N0:.3e} cm^-3, cathode n_eq {NC*N0:.3e} cm^-3")
print(f"photocurrent limit qGL {GEN*J_UNIT:.4f} mA/cm2")
print(f"S at which J_inj = qGL: {GEN/PA*DIFF/LENGTH:.3f} cm/s")
print(f"Voc formula {VOC:.6f} V")
print(f"Voc solver fast {voc_num[FAST]:.6f} V, slow {voc_num[SLOW]:.6f} V")
print("S cm/s | J_inj mA/cm2 | fill factor | J steepest up to Voc (spline) mA/cm2")
for s in speeds:
    print(f"{s:.2g} | {jinj[s]*J_UNIT:.4g} | {figs[s][1]:.4f} | "
          f"{figs[s][2]*J_UNIT:.3f}")
for s in (0.1, SLOW):
    print(f"inflection estimate S={s}: {(jinj[s]-GEN)/2*J_UNIT:.3f} mA/cm2")
print("V | J fast | J S=0.01 | J S=0.01 with electron leak (mA/cm2)")
for k in (0, 40, 60, 70, 75, 80, 85, 90, 95, 100, 105):
    print(f"{volts[k]:.2f} | {j_fast[k]*J_UNIT:.4f} | "
          f"{j_slow[k]*J_UNIT:.4f} | {j_leak[k]*J_UNIT:.4f}")
print(f"leaky slow contact: J at 1.20 V {j_leak[-1]*J_UNIT:.3f} mA/cm2")
print(f"Voc with leak: fast {voc_leak_fast:.4f} V, slow {voc_leak:.4f} V")
print(f"dV/dJ at Voc: fast {resist[FAST]:.3f}, slow {resist[SLOW]:.2f} ohm cm2")
print(f"added {r_added:.2f}, formula VT/J_inj {r_formula:.2f} ohm cm2")
print(f"slow J(1.05 V)/J_inj {saturation:.5f}")
print(f"mapping at 0.70 V: p(0) {p_surf*N0:.3e} cm^-3, V-Vc {v_map:.4f} V")
print(f"mapping relative current error {map_err:.1e}")
print(f"voltage sum: largest error {sum_err*1e3:.2f} mV, "
      f"largest |Vc| {np.max(np.abs(v_contact))*1e3:.1f} mV")
print(f"S=0.1, {v_bvp:.2f} V: solver {j_sg*J_UNIT:.5f}, "
      f"collocation {j_bvp*J_UNIT:.5f} mA/cm2")
print(f"grid change 101-201 {change[0]:.1e}, 201-401 {change[1]:.1e}")
print(f"current spread over x / qGL {spread:.1e}")
print(f"slow contact at 0 V: p(0) {p_sc:.3e} cm^-3, Debye {debye:.2f} nm")
print(f"neglected: state filling by holes at short circuit {filling:.2f} meV")
print(f"neglected: image energy at 1 nm {image:.1f} meV")
print(f"neglected: 60 meV disorder, low-filling level shift {disorder:.1f} meV")
print(f"neglected: 1 ohm cm2 in series {GEN*J_UNIT:.2f} mV")
print(f"neglected: J_inj factor at 330 K, fixed S {warm:.3f}")
print(f"uneven generation (50%): Voc {fig_uneven[0]:.4f} V, "
      f"fill factor {fig_uneven[1]:.4f}")
print("finished without a failed check")
```

Output:

```
temperature 300 K, thermal voltage 25.852 mV
thickness 100 nm, gap 1.3 eV, permittivity 3.5
states 1e+20 cm^-3, mobility 1e-03 cm2/Vs
G 5e+21 cm^-3 s^-1, k 1e-11 cm3/s
k / Langevin coefficient 0.0097
barriers anode 0.20 eV, cathode 0.10 eV
built-in voltage 1.0000 V
ni^2 1.449e+18 cm^-6
anode p_eq 4.367e+16 cm^-3, cathode n_eq 2.090e+18 cm^-3
photocurrent limit qGL 8.0109 mA/cm2
S at which J_inj = qGL: 1.145 cm/s
Voc formula 0.865396 V
Voc solver fast 0.865396 V, slow 0.865396 V
S cm/s | J_inj mA/cm2 | fill factor | J steepest up to Voc (spline) mA/cm2
1e+05 | 6.996e+05 | 0.8260 | 0.000
10 | 69.96 | 0.8234 | -0.000
1 | 6.996 | 0.8069 | -0.157
0.1 | 0.6996 | 0.7593 | -3.363
0.01 | 0.06996 | 0.6972 | -3.686
inflection estimate S=0.1: -3.656 mA/cm2
inflection estimate S=0.01: -3.970 mA/cm2
V | J fast | J S=0.01 | J S=0.01 with electron leak (mA/cm2)
0.00 | -8.0012 | -7.9882 | -7.8589
0.40 | -7.9834 | -7.9448 | -7.7675
0.60 | -7.9426 | -7.7616 | -7.5038
0.70 | -7.8413 | -6.1083 | -5.3074
0.75 | -7.6178 | -3.0960 | -0.6967
0.80 | -6.7038 | -0.7050 | 5.8610
0.85 | -2.7715 | -0.0557 | 13.7394
0.90 | 11.7742 | 0.0514 | 23.8631
0.95 | 53.2983 | 0.0673 | 35.9588
1.00 | 144.4381 | 0.0696 | 49.4625
1.05 | 306.8678 | 0.0699 | 64.1831
leaky slow contact: J at 1.20 V 116.635 mA/cm2
Voc with leak: fast 0.8220 V, slow 0.7557 V
dV/dJ at Voc: fast 4.582, slow 374.01 ohm cm2
added 369.43, formula VT/J_inj 369.52 ohm cm2
slow J(1.05 V)/J_inj 0.99917
mapping at 0.70 V: p(0) 3.856e+18 cm^-3, V-Vc 0.8158 V
mapping relative current error 2.2e-08
voltage sum: largest error 2.07 mV, largest |Vc| 115.8 mV
S=0.1, 0.78 V: solver -4.82584, collocation -4.82584 mA/cm2
grid change 101-201 7.7e-06, 201-401 1.9e-06
current spread over x / qGL 1.3e-09
slow contact at 0 V: p(0) 5.029e+18 cm^-3, Debye 1.00 nm
neglected: state filling by holes at short circuit 1.33 meV
neglected: image energy at 1 nm 102.9 meV
neglected: 60 meV disorder, low-filling level shift 69.6 meV
neglected: 1 ohm cm2 in series 8.01 mV
neglected: J_inj factor at 330 K, fixed S 2.020
uneven generation (50%): Voc 0.8657 V, fill factor 0.6935
finished without a failed check
```
